# Slater's transition state for core levels and its leading error: verification in Python

```python
"""
Slater transition state for a core level.

Result under test:
    E(1) - E(0) = eps(1/2) + E'''(1/2)/24 + E'''''(1/2)/1920 + ...
n      : occupation of one core spin-orbital (here K 1s, spin down)
E(n)   : total energy with all orbitals relaxed at fixed n
eps(n) : eigenvalue of that spin-orbital; primes are derivatives in n
Each occupation has its own SCF solution, which gives both E and eps.
Energies are in hartree; the atom is non-relativistic.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Even-tempered basis; a spherical [Ar]4s atom needs only s and p functions.
# At this exponent ratio total energies are about 0.003 hartree too high and
# binding energies 0.01 to 0.02 eV too low, compared with denser sets.
RATIO = 2.4
s_exponents = [0.02 * RATIO**k for k in range(19)]
p_exponents = [0.06 * RATIO**k for k in range(13)]
basis = [[0, [a, 1.0]] for a in s_exponents]
basis += [[1, [a, 1.0]] for a in p_exponents]
mol = gto.M(atom="K 0 0 0", basis={"K": basis}, spin=1, verbose=0)

STEP = 0.1
GRADIENT_TOLERANCE = 1e-7
inner = [0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8]
# Downward sweep, then the inner points again on the way up.
sweep = [1.0] + inner[::-1] + [0.0] + inner

# Seven-point central difference weights for derivatives 1 to 4.
WEIGHTS = {
    1: np.array([-1, 9, -45, 0, 45, -9, 1]) / 60.0,
    2: np.array([2, -27, 270, -490, 270, -27, 2]) / 180.0,
    3: np.array([1, -8, 13, 0, -13, 8, -1]) / 8.0,
    4: np.array([-1, 12, -39, 56, -39, 12, -1]) / 6.0,
}


def derivative(values, order):
    """Finite-difference estimate at n = 1/2 from the seven inner points.

    In LSDA the finite step makes E''' from energies, relaxed or frozen,
    about 0.3% too small, and the fifth derivative about 2% too small.
    """
    return float(WEIGHTS[order] @ np.asarray(values)) / STEP**order


def error_allowance(resolution):
    """Upper bound on what eigenvalue errors do to the corrected energy."""
    third = np.abs(WEIGHTS[2]).sum() / STEP**2 / 24
    fifth = np.abs(WEIGHTS[4]).sum() / STEP**4 / 1920
    return float(resolution * (1 + third + fifth))


def occupation_array(n_core, n_orbitals):
    occ = np.zeros((2, n_orbitals))
    occ[0, :10] = 1.0      # spin up: 1s 2s 2p 3s 3p 4s
    occ[1, :9] = 1.0       # spin down: 1s 2s 2p 3s 3p
    occ[1, 0] = n_core     # the core spin-orbital is the lowest one
    return occ


def density_matrix(coefficients, occ):
    return np.array([(c * f) @ c.T for c, f in zip(coefficients, occ)])


def full_gradient(mo_coeff, mo_occ, fock):
    """Orbital gradient for every pair with unequal occupations."""
    parts = []
    for c, f, matrix in zip(mo_coeff, mo_occ, np.asarray(fock)):
        pairs = (c.T @ matrix @ c) * (f[:, None] - f[None, :])
        parts.append(pairs[np.triu_indices(len(f), 1)])
    return np.concatenate(parts)


def make_solver(method):
    if method == "HF":
        solver = scf.UHF(mol)
    else:
        solver = dft.UKS(mol)
        solver.xc = "lda,vwn"
        solver.grids.atom_grid = {"K": (150, 50)}
        solver.grids.prune = None
        solver.grids.build()
    solver.get_grad = full_gradient
    solver.conv_tol = 1e-11
    solver.conv_tol_grad = GRADIENT_TOLERANCE
    solver.max_cycle = 100
    return solver


def study(method):
    solver = make_solver(method)
    energy, eigenvalue = {}, {}
    density = None
    half_orbitals = None
    spread = 0.0
    for n in sweep:
        def fixed_occupation(mo_energy=None, mo_coeff=None, n_core=n):
            return occupation_array(n_core, len(mo_energy[0]))
        solver.get_occ = fixed_occupation
        solver.kernel(dm0=density)
        assert solver.converged, (method, n)
        levels = np.asarray(solver.mo_energy)
        # The hole stays in 1s, and the 3p shell stays degenerate.
        assert levels[1, 0] < levels[1, 1] - 50.0
        assert np.ptp(levels[0, 6:9]) < 1e-5
        orbitals = np.array(solver.mo_coeff)
        density = density_matrix(
            orbitals, occupation_array(n, orbitals.shape[2]))
        if n in eigenvalue:
            spread = max(spread, abs(levels[1, 0] - eigenvalue[n]))
            continue
        energy[n] = float(solver.e_tot)
        eigenvalue[n] = float(levels[1, 0])
        if n == 0.5:
            half_orbitals = orbitals.copy()

    # Energies along the same path with orbitals frozen at n = 1/2.
    frozen_total, frozen_xc = [], []
    for n in inner:
        dm = density_matrix(
            half_orbitals, occupation_array(n, half_orbitals.shape[2]))
        frozen_total.append(float(solver.energy_tot(dm=dm)))
        if method == "LSDA":
            frozen_xc.append(float(solver.get_veff(mol, dm).exc))

    inner_energy = [energy[n] for n in inner]
    inner_eps = [eigenvalue[n] for n in inner]
    r = {"E": energy, "eps": eigenvalue, "spread": float(spread)}
    r["allowance"] = error_allowance(max(spread, GRADIENT_TOLERANCE))
    r["slope"] = derivative(inner_energy, 1)
    r["d2"] = derivative(inner_eps, 1)
    r["d3"] = derivative(inner_eps, 2)
    r["d3_energy"] = derivative(inner_energy, 3)
    r["d5"] = derivative(inner_eps, 4)
    r["d3_frozen"] = derivative(frozen_total, 3)
    if method == "LSDA":
        r["d3_frozen_xc"] = derivative(frozen_xc, 3)
    r["delta"] = energy[1.0] - energy[0.0]
    r["error"] = r["delta"] - eigenvalue[0.5]
    r["left3"] = r["error"] - r["d3"] / 24
    r["left5"] = r["left3"] - r["d5"] / 1920
    r["scaled"] = {}
    for width, low, high in [(0.2, 0.4, 0.6), (0.6, 0.2, 0.8)]:
        mean_slope = (energy[high] - energy[low]) / width
        r["scaled"][width] = (mean_slope - eigenvalue[0.5]) / width**2
    return r


results = {method: study(method) for method in ("HF", "LSDA")}

for method, r in results.items():
    # Opposite sweeps must reach the same eigenvalues.
    assert r["spread"] < 1e-6, (method, r["spread"])
    # The eigenvalue is the occupation derivative of the relaxed energy.
    assert abs(r["slope"] - r["eps"][0.5]) < 2e-4, method
    # Two routes to the third derivative: eigenvalues and energies.
    assert abs(r["d3"] - r["d3_energy"]) < 0.03 * abs(r["d3"]) + 1e-3
    # The coefficient 1/24, isolated on a narrow occupation interval.
    predicted = r["d3"] / 24
    assert abs(r["scaled"][0.2] - predicted) < 0.03 * abs(predicted) + 3e-5
    # On the full unit step the cubic term must halve the error.
    assert abs(r["left3"]) < 0.5 * abs(r["error"]), method
    # The fifth-derivative term may worsen the misfit only within the
    # allowance. It need not help: in HF it makes the misfit larger, because
    # the seventh-order term is larger still and of opposite sign.
    assert abs(r["left5"]) < abs(r["left3"]) + r["allowance"], (
        method, r["left3"], r["left5"], r["allowance"])

# Frozen orbitals: no cubic term in HF, only the xc one in LSDA.
assert abs(results["HF"]["d3_frozen"]) < 1e-4
lsda = results["LSDA"]
assert abs(lsda["d3_frozen"] - lsda["d3_frozen_xc"]) < 1e-4
assert abs(lsda["d3_frozen"]) > 1e-2

# Exact remainder kernel, checked on E(n) = exp(a n) + 1/(1 + n).
a = 1.3


def model_third(n):
    return a**3 * np.exp(a * n) - 6 / (1 + n)**4


def kernel(n):
    return 0.5 * min(n, 1 - n)**2


model_error = (np.exp(a) + 0.5) - 2.0
model_error -= a * np.exp(a / 2) - 1 / 1.5**2
kernel_integral = quad(lambda n: kernel(n) * model_third(n),
                       0, 1, points=[0.5])[0]
kernel_area = quad(kernel, 0, 1, points=[0.5])[0]
assert abs(model_error - kernel_integral) < 1e-10
assert abs(kernel_area - 1 / 24) < 1e-12

print("K atom, 1s spin-down electron removed, non-relativistic")
print(f"s functions: {len(s_exponents)}, exponents "
      f"{s_exponents[0]:.2f} to {s_exponents[-1]:.0f} bohr^-2")
print(f"p functions: {len(p_exponents)} per component, exponents "
      f"{p_exponents[0]:.2f} to {p_exponents[-1]:.0f} bohr^-2")
print(f"exponent ratio: {RATIO}; occupation step: {STEP}")
print(f"area of remainder kernel: {kernel_area:.8f}")
for method, r in results.items():
    frozen = round(r["d3_frozen"], 5) + 0.0
    corrected = -r["eps"][0.5] - r["d3"] / 24
    print(f"--- {method} (hartree unless marked) ---")
    print(f"E(1): {r['E'][1.0]:.5f}")
    print(f"E(0): {r['E'][0.0]:.5f}")
    print(f"E(1)-E(0): {r['delta']:.6f}")
    print(f"eps(1): {r['eps'][1.0]:.5f}")
    print(f"eps(1/2): {r['eps'][0.5]:.6f}")
    print(f"eps(0): {r['eps'][0.0]:.5f}")
    print(f"dE/dn at 1/2 from energies: {r['slope']:.6f}")
    print(f"E'' at 1/2: {r['d2']:.4f}")
    print(f"E''' at 1/2 from eigenvalues: {r['d3']:.5f}")
    print(f"E''' at 1/2 from energies: {r['d3_energy']:.5f}")
    print(f"E''' at 1/2, frozen orbitals: {frozen:.5f}")
    print(f"error/width^2, width 0.2: {r['scaled'][0.2]:.6f}")
    print(f"error/width^2, width 0.6: {r['scaled'][0.6]:.6f}")
    print(f"E(1)-E(0)-eps(1/2): {r['error']:.6f}")
    print(f"E'''/24: {r['d3'] / 24:.6f}")
    print(f"fifth derivative/1920: {r['d5'] / 1920:.6f}")
    print(f"left after E'''/24: {r['left3']:.6f}")
    print(f"left after fifth-derivative term: {r['left5']:.6f}")
    print(f"eigenvalue spread of two sweeps: {r['spread']:.1e}")
    print(f"allowance for eigenvalue errors: {r['allowance']:.1e}")
    print(f"Delta-SCF binding energy: {-r['delta'] * HARTREE_EV:.2f} eV")
    print(f"-eps(1/2): {-r['eps'][0.5] * HARTREE_EV:.2f} eV")
    print(f"-eps(1/2)-E'''/24: {corrected * HARTREE_EV:.2f} eV")

print("done: every assertion held")
```

Running it gives:

```
K atom, 1s spin-down electron removed, non-relativistic
s functions: 19, exponents 0.02 to 139583 bohr^-2
p functions: 13 per component, exponents 0.06 to 2191 bohr^-2
exponent ratio: 2.4; occupation step: 0.1
area of remainder kernel: 0.04166667
--- HF (hartree unless marked) ---
E(1): -599.16149
E(0): -466.84831
E(1)-E(0): -132.313180
eps(1): -133.53161
eps(1/2): -132.307969
eps(0): -131.11552
dE/dn at 1/2 from energies: -132.307969
E'' at 1/2: -2.4145
E''' at 1/2 from eigenvalues: -0.12519
E''' at 1/2 from energies: -0.12521
E''' at 1/2, frozen orbitals: 0.00000
error/width^2, width 0.2: -0.005216
error/width^2, width 0.6: -0.005217
E(1)-E(0)-eps(1/2): -0.005211
E'''/24: -0.005216
fifth derivative/1920: -0.000008
left after E'''/24: 0.000005
left after fifth-derivative term: 0.000013
eigenvalue spread of two sweeps: 2.4e-08
allowance for eigenvalue errors: 1.7e-05
Delta-SCF binding energy: 3600.43 eV
-eps(1/2): 3600.28 eV
-eps(1/2)-E'''/24: 3600.43 eV
--- LSDA (hartree unless marked) ---
E(1): -598.20286
E(0): -466.54698
E(1)-E(0): -131.655881
eps(1): -128.41076
eps(1/2): -131.770893
eps(0): -134.33018
dE/dn at 1/2 from energies: -131.770884
E'' at 1/2: 6.3309
E''' at 1/2 from eigenvalues: 2.30920
E''' at 1/2 from energies: 2.30153
E''' at 1/2, frozen orbitals: 2.69894
error/width^2, width 0.2: 0.096757
error/width^2, width 0.6: 0.101582
E(1)-E(0)-eps(1/2): 0.115012
E'''/24: 0.096217
fifth derivative/1920: 0.013390
left after E'''/24: 0.018795
left after fifth-derivative term: 0.005405
eigenvalue spread of two sweeps: 8.1e-08
allowance for eigenvalue errors: 1.7e-05
Delta-SCF binding energy: 3582.54 eV
-eps(1/2): 3585.67 eV
-eps(1/2)-E'''/24: 3583.05 eV
done: every assertion held
```
